# Triangular Impulse Response and Transit-Time Bandwidth of a Uniformly Illuminated p-i-n Photodiode: verification in Python

```python
"""
Transit-time response of a p-i-n photodiode with uniform generation.
Result under test: for equal constant carrier speeds v in a layer of width W,
  i(t) = (2Q/tau)(1 - t/tau), 0 < t < tau = W/v,
  |H|^2 = 4(th^2 + 2 - 2cos th - 2 th sin th)/th^4, th = omega*tau,
and the half-power frequency is 0.55 v/W.
Q: charge of one carrier species created by the pulse; H: transform of i/Q.
x runs from the p contact (0) to the n contact (W); holes go to 0,
electrons to W. The worked example uses SI units, except that the fits for
drift speed and ionisation, and the fields they take, are based on cm.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, k, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def H_formula(th):
    return 2 * ((1 - np.cos(th)) - 1j * (th - np.sin(th))) / th**2


def power_formula(th):
    return 4 * (th**2 + 2 - 2*np.cos(th) - 2*th*np.sin(th)) / th**4


def solve_transport(a, b, s, source, right_absorbs=True):
    """Finite volumes on 0..1 for -a u'' + b u' + s u = source, u(0)=0.
    Right end: u=0 if absorbing, otherwise zero total flux."""
    n = len(source)
    h = 1.0 / n
    band = np.zeros((3, n), dtype=complex)
    band[0, 1:] = (-a/h + b/2) / h
    band[1, :] = 2*a/h**2 + s
    band[2, :-1] = -(a/h + b/2) / h
    band[1, 0] = (3*a/h + b/2) / h + s
    end = 3*a/h - b/2 if right_absorbs else a/h - b/2
    band[1, -1] = end / h + s
    return solve_banded((1, 1), band, np.asarray(source, dtype=complex))


# ---- Test: terminal current from Poisson's equation and charge balance
cells = 1000
edges = np.linspace(0, 1, cells + 1)


def slab(lo, hi):
    """Mean density in each cell of a unit-density slab from lo to hi."""
    cover = np.minimum(edges[1:], hi) - np.maximum(edges[:-1], lo)
    return np.clip(cover, 0, None) * cells


def contact_charge(u):
    """Charge on the grounded p contact, in units of Q, at time u*tau."""
    net = slab(0, 1 - u) - slab(u, 1)
    phi = solve_transport(1.0, 0.0, 0.0, net).real
    return -phi[0] * 2 * cells


def delivered_charge(u):
    holes_collected = 1 - slab(0, 1 - u).mean()
    return holes_collected - contact_charge(u)


for u in (0.1, 0.3, 0.6, 0.85):
    du = 0.02
    current = (delivered_charge(u+du) - delivered_charge(u-du)) / (2*du)
    assert abs(current - 2*(1 - u)) < 2e-3
assert abs(delivered_charge(1.0) - 1) < 1e-6
peak_contact_charge = max(abs(contact_charge(u))
                          for u in np.linspace(0.05, 0.95, 19))
assert abs(peak_contact_charge - 0.25) < 1e-3

# ---- Response summed over birth positions, for any profile and speeds
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def H_positions(th_e, th_h, profile):
    """th_e, th_h: omega times full-layer transit time of each carrier."""
    g = profile(nodes) * weights
    electron = (1 - np.exp(-1j*th_e*(1 - nodes))) / (1j*th_e)
    hole = (1 - np.exp(-1j*th_h*nodes)) / (1j*th_h)
    return np.sum(g * (electron + hole)) / np.sum(g)


def uniform(x):
    return np.ones_like(x)


for th in (0.3, 1.7, 3.5, 8.0, 14.0):
    re = quad(lambda u: 2*(1-u)*np.cos(th*u), 0, 1)[0]
    im = -quad(lambda u: 2*(1-u)*np.sin(th*u), 0, 1)[0]
    assert abs(re + 1j*im - H_formula(th)) < 1e-9
    assert abs(H_positions(th, th, uniform) - H_formula(th)) < 1e-9
    assert abs(re**2 + im**2 - power_formula(th)) < 1e-9
    # A linear tilt of the generation must not matter for equal speeds
    tilted = H_positions(th, th, lambda x: 0.2 + 1.6*x)
    assert abs(tilted - H_formula(th)) < 1e-9
    # Continuity equation; tolerance covers its small added diffusion
    density = solve_transport(1/2000, 1.0, 1j*th, np.ones(4000))
    assert abs(2*density.mean() - H_formula(th)) < 5e-3
# The tilt does matter when the speeds differ
assert abs(H_positions(3.0, 5.0, lambda x: 0.2 + 1.6*x)
           - H_positions(3.0, 5.0, uniform)) > 1e-2

# ---- Test: slope of the power response is minus a square over t**5
t = sp.symbols('t', positive=True)
P_sym = 4*(t**2 + 2 - 2*sp.cos(t) - 2*t*sp.sin(t)) / t**4
slope = -64*(sp.sin(t/2) - t/2*sp.cos(t/2))**2 / t**5
gap = sp.expand(sp.expand((sp.diff(P_sym, t) - slope)*t**5).rewrite(sp.exp))
assert sp.simplify(gap) == 0

# ---- Half-power constants
theta_3dB = brentq(lambda x: power_formula(x) - 0.5, 1, 10)
theta_direct = brentq(
    lambda x: abs(H_positions(x, x, uniform))**2 - 0.5, 1, 10)
assert abs(theta_3dB - theta_direct) < 1e-8
c_3dB = theta_3dB / (2*pi)
assert round(c_3dB, 2) == 0.55
c_optical = brentq(lambda x: power_formula(x) - 0.25, 1, 12) / (2*pi)
c_sheet = brentq(lambda x: np.sinc(x)**2 - 0.5, 0.1, 0.9)

# ---- Worked example: silicon diode, rough typical material values
W = 2e-6
v = 0.9e5
voltage = 20.0
temperature = 300.0
pairs = 1e4
diameter = 20e-6
load = 50.0
wavelength = 850e-9
absorption_length = 18e-6
eps = 11.7 * epsilon_0
tau = W / v
Q = pairs * e
field = voltage / W
field_cm = field / 100
area = pi * diameter**2 / 4
f_ideal = c_3dB / tau
peak_current = 2 * Q / tau


def bandwidth(response):
    """Half-power frequency relative to the low-frequency response."""
    dc = abs(response(2*pi*1e6))**2
    return brentq(lambda f: abs(response(2*pi*f))**2/dc - 0.5, 1e9, 60e9)


assert abs(bandwidth(lambda w: H_formula(w*tau)) / f_ideal - 1) < 1e-5


# Unequal speeds from the usual mobility-saturation law
def drift_speed_cm(mobility, v_sat, beta):
    low = mobility * field_cm
    return low / (1 + (low/v_sat)**beta)**(1/beta)


v_e = drift_speed_cm(1400, 1.07e7, 1.11) / 100
v_h = drift_speed_cm(450, 0.83e7, 1.21) / 100


def H_unequal(w):
    return (H_formula(w*W/v_e) + H_formula(w*W/v_h)) / 2


assert abs(H_unequal(1e11)
           - H_positions(1e11*W/v_e, 1e11*W/v_h, uniform)) < 1e-9
f_unequal = bandwidth(H_unequal)

# Exponential absorption and standing-wave ripple
f_absorb = bandwidth(lambda w: H_positions(
    w*tau, w*tau, lambda x: np.exp(-x*W/absorption_length)))
absorbed = 1 - np.exp(-W/absorption_length)
n_si, n_ox = 3.65, 1.45
r = (n_si - n_ox) / (n_si + n_ox)
contrast = 2*r / (1 + r*r)


def f_ripple(phase):
    return bandwidth(lambda w: H_positions(
        w*tau, w*tau, lambda x: 1 + contrast*np.cos(
            4*pi*n_si*W*x/wavelength + phase)))


ripple_shift = max(abs(f_ripple(p)/f_ideal - 1)
                   for p in (0, pi/2, pi, 3*pi/2))

# Diffusion in the layer, with both edges absorbing; the low-field value is
# an upper estimate of the coefficient, not a bound on the bandwidth loss
D_layer = 0.14 * k * temperature / e
drift_ratio = v * W / D_layer
f_diffusion = bandwidth(lambda w: 2*solve_transport(
    1/drift_ratio, 1.0, 1j*w*tau, np.ones(2000)).mean())

# Minority carriers born in doped contact layers diffuse out, then cross the
# layer; no recombination is included, not even at the outer surfaces
d_contact = 0.1e-6
D_contact = 4e-4


def escape(w):
    z = np.sqrt(1j*w*d_contact**2/D_contact)
    return np.tanh(z) / z


for w in (3e10, 1.5e11):
    s = 1j*w*d_contact**2/D_contact
    u = solve_transport(1.0, 0.0, s, np.ones(1000), right_absorbs=False)
    assert abs(2000*u[0] - escape(w)) < 1e-4


def crossing(w, speed):
    return (1 - np.exp(-1j*w*W/speed)) / (1j*w*W/speed)


def with_contacts(w, H_layer, speed_e, speed_h):
    slow = escape(w) * (crossing(w, speed_e) + crossing(w, speed_h))
    return (W*H_layer + d_contact*slow) / (W + 2*d_contact)


f_contacts = bandwidth(
    lambda w: with_contacts(w, H_formula(w*tau), v, v))

# RC delay and the combined estimate
capacitance = eps * area / W
f_RC = 1 / (2*pi*load*capacitance)


def H_RC(w):
    return 1 / (1 + 1j*w*load*capacitance)


f_with_RC = bandwidth(lambda w: H_formula(w*tau)*H_RC(w))
f_combined = bandwidth(
    lambda w: with_contacts(w, H_unequal(w), v_e, v_h)*H_RC(w))

# Space charge, impact ionisation, breakdown, temperature
field_change = peak_contact_charge * Q / (eps*area) / field


def ionisation(F):
    """Electron and hole coefficients in 1/cm for field F in V/cm."""
    return 7.03e5*np.exp(-1.231e6/F), 1.582e6*np.exp(-2.036e6/F)


def ionisation_integral(F):
    a_n, a_p = ionisation(F)
    return quad(lambda x: a_n*np.exp(-(a_n - a_p)*x), 0, W*100)[0]


F_break = brentq(lambda F: ionisation_integral(F) - 1, 2e5, 4e5)
extra_pairs = ionisation_integral(field_cm)


def v_sat_T(T):
    return 2.4e7 / (1 + 0.8*np.exp(T/600))


T_hot = 360.0
f_hot = f_ideal * v_sat_T(T_hot) / v_sat_T(temperature)


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def show_f(label, f):
    show(label, f"{f/1e9:.2f}", f"GHz ({100*(f/f_ideal-1):+.2f} %)")


show("Half-power root omega*tau", f"{theta_3dB:.4f}", "rad")
show("Electrical 3 dB constant f*W/v", f"{c_3dB:.4f}")
show("Constant for |H| = 1/2", f"{c_optical:.4f}")
show("Constant for one sheet crossing whole layer", f"{c_sheet:.4f}")
show("Layer width W", f"{W*1e6:.1f}", "um")
show("Common speed v", f"{v*100:.2e}", "cm/s")
show("Voltage across layer", f"{voltage:.0f}", "V")
show("Field", f"{field_cm/1e6:.3f}", "MV/cm")
show("Temperature", f"{temperature:.0f}", "K")
show("Wavelength", f"{wavelength*1e9:.0f}", "nm")
show("Absorption length", f"{absorption_length*1e6:.0f}", "um")
show("Single-pass absorbed fraction", f"{100*absorbed:.1f}", "%")
show("Pairs in pulse", f"{pairs:.0f}")
show("Pulse charge Q", f"{Q*1e15:.3f}", "fC")
show("Transit time tau", f"{tau*1e12:.2f}", "ps")
show("Peak current", f"{peak_current*1e3:.4f}", "mA")
show("Ideal 3 dB bandwidth", f"{f_ideal/1e9:.2f}", "GHz")
show("Electron speed at this field", f"{v_e*100:.3e}", "cm/s")
show("Hole speed at this field", f"{v_h*100:.3e}", "cm/s")
show_f("Bandwidth, unequal speeds", f_unequal)
show_f("Bandwidth, exponential absorption", f_absorb)
show("Standing-wave contrast", f"{contrast:.2f}")
show("Largest ripple shift, four phases", f"{100*ripple_shift:.2f}", "%")
show("Low-field diffusion coefficient", f"{D_layer*1e4:.1f}", "cm2/s")
show("Drift-to-diffusion ratio v*W/D", f"{drift_ratio:.1f}")
show_f("Bandwidth, with diffusion", f_diffusion)
show("Each doped contact layer", f"{d_contact*1e6:.1f}", "um")
show("Diffusion coefficient there", f"{D_contact*1e4:.1f}", "cm2/s")
show_f("Bandwidth, with contact layers", f_contacts)
show("Diode diameter", f"{diameter*1e6:.0f}", "um")
show("Load", f"{load:.0f}", "ohm")
show("Capacitance", f"{capacitance*1e15:.2f}", "fF")
show("RC corner frequency", f"{f_RC/1e9:.1f}", "GHz")
show_f("Bandwidth, with RC", f_with_RC)
show_f("Bandwidth, speeds + contacts + RC", f_combined)
show("Peak contact charge / Q", f"{peak_contact_charge:.4f}")
show("Field change at contact by pulse", f"{100*field_change:.3f}", "%")
show("Ionisation integral at this field", f"{extra_pairs:.1e}")
show("Breakdown field of layer", f"{F_break/1e6:.3f}", "MV/cm")
show("Breakdown voltage of layer", f"{F_break*W*100:.1f}", "V")
show("Warm device temperature", f"{T_hot:.0f}", "K")
show_f("Bandwidth, warm device (one v_sat fit)", f_hot)
print("verified")
```

Output:

```
Half-power root omega*tau: 3.4767 rad
Electrical 3 dB constant f*W/v: 0.5533
Constant for |H| = 1/2: 0.7741
Constant for one sheet crossing whole layer: 0.4429
Layer width W: 2.0 um
Common speed v: 9.00e+06 cm/s
Voltage across layer: 20 V
Field: 0.100 MV/cm
Temperature: 300 K
Wavelength: 850 nm
Absorption length: 18 um
Single-pass absorbed fraction: 10.5 %
Pairs in pulse: 10000
Pulse charge Q: 1.602 fC
Transit time tau: 22.22 ps
Peak current: 0.1442 mA
Ideal 3 dB bandwidth: 24.90 GHz
Electron speed at this field: 1.017e+07 cm/s
Hole speed at this field: 7.506e+06 cm/s
Bandwidth, unequal speeds: 23.45 GHz (-5.82 %)
Bandwidth, exponential absorption: 24.90 GHz (-0.01 %)
Standing-wave contrast: 0.73
Largest ripple shift, four phases: 0.33 %
Low-field diffusion coefficient: 36.2 cm2/s
Drift-to-diffusion ratio v*W/D: 49.7
Bandwidth, with diffusion: 23.29 GHz (-6.45 %)
Each doped contact layer: 0.1 um
Diffusion coefficient there: 4.0 cm2/s
Bandwidth, with contact layers: 21.97 GHz (-11.78 %)
Diode diameter: 20 um
Load: 50 ohm
Capacitance: 16.27 fF
RC corner frequency: 195.6 GHz
Bandwidth, with RC: 24.62 GHz (-1.11 %)
Bandwidth, speeds + contacts + RC: 20.52 GHz (-17.57 %)
Peak contact charge / Q: 0.2500
Field change at contact by pulse: 0.123 %
Ionisation integral at this field: 6.3e-04
Breakdown field of layer: 0.297 MV/cm
Breakdown voltage of layer: 59.4 V
Warm device temperature: 360 K
Bandwidth, warm device (one v_sat fit): 23.49 GHz (-5.64 %)
verified
```
